# Butene ratio from syn beta-hydride elimination of a metal sec-butyl: verification in Python

```python
"""Result under test: syn beta-hydride elimination from M-CH(CH3)-CH2CH3 with
equal barriers per beta hydrogen gives 1-butene : cis : trans = 3 : 1 : 1.
Symbols: kT thermal energy (eV); barrier = free energy of activation per
hydrogen, measured from the pool of conformers (eV); n = number of hydrogens
leading to each product; lengths in nm; dihedral angles in degrees.
The geometry is an ideal tetrahedral model, not an optimized structure."""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.spatial.distance import pdist

PRODUCTS = ["1-butene", "cis-2-butene", "trans-2-butene"]
CC, CH, MC = 0.154, 0.109, 0.200
TETRAHEDRAL = np.arccos(-1 / 3)
OFFSET = {"H_methylene1": 120, "H_methylene2": -120,
          "H_methyl1": 0, "H_methyl2": 120, "H_methyl3": -120}


def place(p1, p2, p3, length, dihedral):
    """Atom bonded to p3, with the given dihedral p1-p2-p3-atom."""
    axis = (p3 - p2) / np.linalg.norm(p3 - p2)
    normal = np.cross(p2 - p1, axis)
    normal /= np.linalg.norm(normal)
    toward_p1 = np.cross(normal, axis)
    a = np.radians(dihedral)
    return p3 + length * (-np.cos(TETRAHEDRAL) * axis + np.sin(TETRAHEDRAL)
                          * (np.cos(a) * toward_p1 + np.sin(a) * normal))


def build(mirror, ethyl_angle, methyl_angle):
    """Coordinates of one enantiomer at given rotor angles relative to M."""
    d = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
    me, hy = (3, 1) if mirror else (1, 3)
    x = {"C_alpha": np.zeros(3), "M": MC * d[0], "C_methyl": CC * d[me],
         "C_methylene": CC * d[2], "H_alpha": CH * d[hy]}
    x["C_end"] = place(x["M"], x["C_alpha"], x["C_methylene"], CC, ethyl_angle)
    for h, off in OFFSET.items():
        on_methylene = h.startswith("H_methylene")
        carbon = "C_methylene" if on_methylene else "C_methyl"
        angle = ethyl_angle if on_methylene else methyl_angle
        x[h] = place(x["M"], x["C_alpha"], x[carbon], CH, angle + off)
    for i, angle in enumerate((60, 180, 300)):
        x[f"H_end{i}"] = place(x["C_alpha"], x["C_methylene"], x["C_end"], CH, angle)
    return x


def eliminate(h, mirror, dihedral):
    """Product, and geometry at the chosen M-C-C-H dihedral (0 syn, 180 anti)."""
    if h.startswith("H_methylene"):
        x = build(mirror, dihedral - OFFSET[h], 60)
    else:
        x = build(mirror, 180, dihedral - OFFSET[h])
    carbons = [a for a in x if a.startswith("C_")]
    beta = min(carbons, key=lambda a: np.linalg.norm(x[a] - x[h]))
    axis = x[beta] - x["C_alpha"]
    unit = axis / np.linalg.norm(axis)
    u = x["M"] - x["C_alpha"]
    v = x[h] - x[beta]
    u_perp, v_perp = u - (u @ unit) * unit, v - (v @ unit) * unit
    cosine = u_perp @ v_perp / np.linalg.norm(u_perp) / np.linalg.norm(v_perp)
    assert abs(cosine - np.cos(np.radians(dihedral))) < 1e-9

    def carbon_neighbours(atom, partner):
        return [c for c in carbons if c not in (atom, partner)
                and np.linalg.norm(x[c] - x[atom]) < 0.17]
    on_alpha = carbon_neighbours("C_alpha", beta)
    on_beta = carbon_neighbours(beta, "C_alpha")
    if not on_beta:
        return "1-butene", x
    plane_normal = np.cross(axis, u)
    side_alpha = plane_normal @ (x[on_alpha[0]] - x["C_alpha"])
    side_beta = plane_normal @ (x[on_beta[0]] - x[beta])
    return ("cis-2-butene" if side_alpha * side_beta > 0 else "trans-2-butene"), x


# Product from every beta hydrogen, both enantiomers, syn and anti
outcome = {(m, a): {h: eliminate(h, m, a)[0] for h in OFFSET}
           for m in (False, True) for a in (0, 180)}
for table in outcome.values():
    assert [list(table.values()).count(p) for p in PRODUCTS] == [3, 1, 1]
for m in (False, True):
    for h in ("H_methylene1", "H_methylene2"):
        assert outcome[m, 0][h] != outcome[m, 180][h]
syn = outcome[False, 0]
n = np.array([list(syn.values()).count(p) for p in PRODUCTS])
n_anti = [list(outcome[False, 180].values()).count(p) for p in PRODUCTS]

# Methyl hydrogens have congruent syn geometries; methylene hydrogens do not
shape = {h: np.sort(pdist(np.array(list(eliminate(h, False, 0)[1].values()))))
         for h in OFFSET}
assert np.allclose(shape["H_methyl1"], shape["H_methyl2"], atol=1e-9)
assert np.allclose(shape["H_methyl1"], shape["H_methyl3"], atol=1e-9)
assert not np.allclose(shape["H_methylene1"], shape["H_methylene2"], atol=1e-3)
contact = {}
for h in ("H_methylene1", "H_methylene2"):
    product, x = eliminate(h, False, 0)
    contact[product] = np.linalg.norm(x["C_methyl"] - x["C_end"])
assert contact["cis-2-butene"] < contact["trans-2-butene"]

# Rates for the worked example
T, barrier = 550.0, 1.30
kT = const.k * T / const.e
attempt = const.k * T / const.h
k_one = attempt * np.exp(-barrier / kT)
k_total = n.sum() * k_one
half_life = np.log(2) / k_total


def fractions(extra_barrier):
    weight = n * np.exp(-np.array(extra_barrier) / kT)
    return weight / weight.sum()


def integrate(extra_barrier, end_time):
    """Integrate the parallel reactions, one channel for each hydrogen."""
    rates = np.zeros(3)
    for product in syn.values():
        i = PRODUCTS.index(product)
        rates[i] += attempt * np.exp(-(barrier + extra_barrier[i]) / kT)
    sol = solve_ivp(lambda t, y: np.r_[-rates.sum() * y[0], rates * y[0]],
                    (0, end_time), [1, 0, 0, 0], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


equal = fractions([0, 0, 0])
for time in (0.3 * half_life, half_life, 5 * half_life):
    y = integrate([0, 0, 0], time)
    assert np.allclose(y[1:], n / n.sum() * (1 - np.exp(-k_total * time)), atol=1e-8)
    assert np.allclose(y[1:] / y[1:].sum(), [0.6, 0.2, 0.2], atol=1e-8)
shift = 0.04
cis_high = fractions([0, shift, 0])
methyl_high = fractions([shift, 0, 0])
for extra, expected in (([0, shift, 0], cis_high), ([shift, 0, 0], methyl_high)):
    y = integrate(extra, 2 * half_life)
    assert np.allclose(y[1:] / y[1:].sum(), expected, atol=1e-8)
ten_percent_shift = kT * np.log(1.1)
y = integrate([0, ten_percent_shift, 0], half_life)
assert abs(y[3] / y[2] - 1.1) < 1e-7

# Conformer network: unequal energies, start in a single conformer.
# The split of each conformer's flux among the hydrogens is assumed. It fixes the
# fractions for blocked rotation, an artificial limit with an unrealistic barrier.
mp.mp.dps = 50
ethyl_angles = [180, 60, -60]
conformer_energy = [0.0, 0.04, 0.05]


def network(rotation_barrier):
    pool = -kT * np.log(np.sum(np.exp(-np.array(conformer_energy) / kT)))
    escape = mp.zeros(3, 3)
    balance = mp.zeros(3, 3)
    for i, angle in enumerate(ethyl_angles):
        rate = attempt * mp.exp(-(pool + barrier - conformer_energy[i]) / kT)
        for h, product in syn.items():
            if h.startswith("H_methylene"):
                near = np.cos(np.radians(angle + OFFSET[h])) > 0
                share = mp.mpf(1) / 2 if near else mp.mpf(0)
            else:
                share = mp.mpf(1) / 3
            escape[i, PRODUCTS.index(product)] += share * rate
        hop = attempt * mp.exp(-(rotation_barrier - conformer_energy[i]) / kT)
        for j in range(3):
            balance[i, i] += escape[i, j]
            if j != i:
                balance[i, i] += hop
                balance[j, i] -= hop
    residence = mp.lu_solve(balance, mp.matrix([0, 1, 0]))
    return [sum(residence[i] * escape[i, j] for i in range(3)) for j in range(3)]


rotation_barrier, blocked_barrier = 0.20, 1.50
fast = network(rotation_barrier)
slow = np.array([float(f) for f in network(blocked_barrier)])
ideal = [mp.mpf(int(c)) / int(n.sum()) for c in n]
rotation_error = float(max(abs(f - g) for f, g in zip(fast, ideal)))
assert abs(sum(fast) - 1) < mp.mpf(10) ** -25
assert rotation_error < 1e-6
assert np.max(np.abs(slow - equal)) > 0.05

# Tunnelling through a parabolic barrier: thermal average of transmission
wavenumbers = [1000.0, 1100.0]
kappa = []
for wavenumber in wavenumbers:
    u = const.h * const.c * wavenumber * 100 / (const.k * T)
    value = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u)),
                 -60, 60, points=[0], limit=300, epsabs=1e-11)[0]
    assert abs(value - (u / 2) / np.sin(u / 2)) < 1e-7
    kappa.append(value)
tunnel = n * np.array([kappa[0], kappa[1], kappa[1]])
tunnel = tunnel / tunnel.sum()

# Return of the bound alkene to sec-butyl before release


def return_cycles(back):
    alkyl, released = 1.0, np.zeros(3)
    for _ in range(200):
        bound = alkyl * n / n.sum()
        released += bound * (1 - back)
        alkyl = np.sum(bound * back)
    return released


back = np.array([0.2, 0.1, 0.1])
returned = n * (1 - back) / np.sum(n * (1 - back))
assert np.allclose(return_cycles(back), returned, atol=1e-12)
assert np.allclose(return_cycles(np.full(3, 0.3)), equal, atol=1e-12)


def show(label, f):
    print(f"{label}: " + " / ".join(f"{100 * v:.1f}" for v in f) + " %")


print("Product order: " + " / ".join(PRODUCTS))
print("Hydrogens per product, syn:", " : ".join(map(str, n)))
print("Hydrogens per product, anti:", " : ".join(map(str, n_anti)))
for h, product in syn.items():
    print(f"  {h}: syn {product}, anti {outcome[False, 180][h]}")
print(f"Model bond lengths C-C, C-H, M-C: {CC:.3f}, {CH:.3f}, {MC:.3f} nm")
for product, distance in contact.items():
    print(f"Methyl C to methyl C, syn path to {product}: {distance:.3f} nm")
print(f"Temperature: {T:.0f} K")
print(f"Barrier per hydrogen: {barrier:.2f} eV")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Prefactor kT/h: {attempt:.3e} 1/s")
print(f"Rate per hydrogen: {k_one:.2f} 1/s")
print(f"Total rate: {k_total:.1f} 1/s")
print(f"Half-life of sec-butyl: {1000 * half_life:.2f} ms")
show("Equal barriers", equal)
print(f"Assumed barrier shift: {shift:.2f} eV")
print(f"Rate factor of this shift: {np.exp(-shift / kT):.3f}")
show("Cis barrier raised", cis_high)
print(f"Trans/cis ratio, cis barrier raised: {cis_high[2] / cis_high[1]:.2f}")
show("Methyl-hydrogen barrier raised", methyl_high)
print(f"Cis shift for trans/cis = 1.1: {1000 * ten_percent_shift:.2f} meV")
for wavenumber, value in zip(wavenumbers, kappa):
    print(f"Tunnelling factor at {wavenumber:.0f}i cm^-1: {value:.3f}")
show("Tunnelling, methyl 1000i and methylene 1100i cm^-1", tunnel)
show("Assumed return probabilities", back)
show("With these returns", returned)
print("Conformer energies: " + ", ".join(f"{e:.2f}" for e in conformer_energy) + " eV")
print(f"Rotation barrier: {rotation_barrier:.2f} eV")
print(f"Largest fraction error, finite rotation: {rotation_error:.1e}")
show(f"Blocked rotation ({blocked_barrier:.2f} eV), one start conformer, assumed flux split", slow)
print("verified")
```

Output:

```
Product order: 1-butene / cis-2-butene / trans-2-butene
Hydrogens per product, syn: 3 : 1 : 1
Hydrogens per product, anti: 3 : 1 : 1
  H_methylene1: syn trans-2-butene, anti cis-2-butene
  H_methylene2: syn cis-2-butene, anti trans-2-butene
  H_methyl1: syn 1-butene, anti 1-butene
  H_methyl2: syn 1-butene, anti 1-butene
  H_methyl3: syn 1-butene, anti 1-butene
Model bond lengths C-C, C-H, M-C: 0.154, 0.109, 0.200 nm
Methyl C to methyl C, syn path to trans-2-butene: 0.359 nm
Methyl C to methyl C, syn path to cis-2-butene: 0.257 nm
Temperature: 550 K
Barrier per hydrogen: 1.30 eV
Thermal energy kT: 0.04740 eV
Prefactor kT/h: 1.146e+13 1/s
Rate per hydrogen: 14.03 1/s
Total rate: 70.1 1/s
Half-life of sec-butyl: 9.88 ms
Equal barriers: 60.0 / 20.0 / 20.0 %
Assumed barrier shift: 0.04 eV
Rate factor of this shift: 0.430
Cis barrier raised: 67.7 / 9.7 / 22.6 %
Trans/cis ratio, cis barrier raised: 2.33
Methyl-hydrogen barrier raised: 39.2 / 30.4 / 30.4 %
Cis shift for trans/cis = 1.1: 4.52 meV
Tunnelling factor at 1000i cm^-1: 1.354
Tunnelling factor at 1100i cm^-1: 1.451
Tunnelling, methyl 1000i and methylene 1100i cm^-1: 58.3 / 20.8 / 20.8 %
Assumed return probabilities: 20.0 / 10.0 / 10.0 %
With these returns: 57.1 / 21.4 / 21.4 %
Conformer energies: 0.00, 0.04, 0.05 eV
Rotation barrier: 0.20 eV
Largest fraction error, finite rotation: 1.5e-11
Blocked rotation (1.50 eV), one start conformer, assumed flux split: 66.6 / 33.1 / 0.3 %
verified
```
